# Crossover coverage and peak adatom density

**Conventions.** The surface is a square lattice of sites, and lengths are counted in site spacings.

- $F$: atoms deposited per site and second.
- $\theta=Ft$: coverage, one atom per site at $\theta=1$.
- $n$: adatoms per site.
- $N$: islands per site, an island being two or more atoms.
- $D$: rate at which an adatom hops to one given neighbour site, in s$^{-1}$.
- $R=D/F$: a pure number.

**Premises.** Nucleation is irreversible: a pair of adatoms is a stable, immobile island. Nothing evaporates. Positions are uncorrelated, so densities multiply (mean field). Adatoms and islands act as point targets with one constant capture number $\sigma$. Interception of the beam by occupied sites is left out. Steps are absent until Problem 9. Growth starts from a bare surface, $n=N=0$ at $\theta=0$.

## Problem 1. The rate equations

An adatom finds a given immobile target on a surface of $M$ sites at the rate $\sigma D/M$. Derive the equations for $n$ and $N$.

**Solution.** An adatom makes hops of unit length at the total rate $4D$. The hops are uncorrelated, so

$$\langle r^2\rangle=4Dt .$$

This is the law of two-dimensional diffusion with coefficient $D$ in lattice units.

*Capture by islands.* There are $NM$ islands, so each adatom is captured at the rate $\sigma DN$. The loss per site is $\sigma DnN$.

*Pair formation.* Two adatoms move independently, and their separation obeys $\langle(\Delta r)^2\rangle=8Dt$. The relative diffusion coefficient is $2D$, and a given pair meets at the rate $2\sigma D/M$. For large $M$ there are $(nM)^2/2$ pairs. The number of meetings per site and second is therefore

$$\frac1M\,\frac{(nM)^2}{2}\,\frac{2\sigma D}{M}=\sigma Dn^2 .$$

Each meeting creates one island and removes two adatoms:

$$\frac{dn}{dt}=F-2\sigma Dn^2-\sigma DnN,\qquad \frac{dN}{dt}=\sigma Dn^2 .$$

Division by $F$ gives the equations in the coverage:

$$\frac{dn}{d\theta}=1-2\sigma Rn^2-\sigma RnN,\qquad \frac{dN}{d\theta}=\sigma Rn^2 .$$

## Problem 2. The first adatoms

Find $n$ and $N$ at small coverage. Which loss bends $n(\theta)$ first, and at what coverage does each loss become comparable with deposition?

**Solution.** At $\theta=0$ both losses vanish, so the leading term is $n=\theta$. It feeds the island equation:

$$N=\sigma R\int_0^\theta\vartheta^2\,d\vartheta=\frac{\sigma R\,\theta^3}{3}.$$

With $n=\theta$ the pair loss is $2\sigma R\theta^2$, hence

$$n=\theta-\tfrac23\sigma R\theta^3+\dots$$

For the next term, $n^2=\theta^2-\frac43\sigma R\theta^4+\dots$ and $nN=\frac13\sigma R\theta^4+\dots$. The coefficient of $(\sigma R)^2\theta^4$ in $dn/d\theta$ is $\frac83-\frac13=\frac73$. Integration gives

$$n=\theta-\tfrac23\,\sigma R\,\theta^3+\tfrac7{15}(\sigma R)^2\theta^5+\dots$$

Pair formation enters at order $\theta^3$ and capture by islands at order $\theta^5$. Pair formation bends the curve first.

Extrapolate the two leading losses, each measured against deposition, until they equal 1:

- pair formation: $2\sigma R\theta^2=1$ at $\theta=2^{-1/2}(\sigma R)^{-1/2}$;
- capture: $\frac13(\sigma R)^2\theta^4=1$ at $\theta=3^{1/4}(\sigma R)^{-1/2}$.

Both estimates carry the same power of $R$. The linear rise therefore ends at a coverage of order $(\sigma R)^{-1/2}$, where both losses have to be kept.

## Problem 3. Removing the parameters

Show that one solution serves every value of $F$, $D$ and $\sigma$.

**Solution.** Take the scale suggested by Problem 2,

$$\varepsilon=(\sigma R)^{-1/2}=\left(\frac{F}{\sigma D}\right)^{1/2},$$

and write $\theta=\varepsilon x$, $n=\varepsilon y$, $N=\varepsilon z$. Then $dn/d\theta=dy/dx$. Each loss contains $\sigma R\varepsilon^2=1$. The equations become

$$y'=1-2y^2-yz,\qquad z'=y^2,\qquad y(0)=z(0)=0,$$

where the prime means $d/dx$. No parameter is left. If $y$ has a maximum $y_p$ at $x_p$, both are pure numbers, and

$$\theta_p=x_p\left(\frac{F}{\sigma D}\right)^{1/2},\qquad n_p=y_p\left(\frac{F}{\sigma D}\right)^{1/2}.$$

At fixed $\sigma$, the coverage at the peak and the peak density both scale as $(F/D)^{1/2}$. It remains to show that the peak exists and to find the two numbers.

## Problem 4. One peak

Prove that $y(x)$ has exactly one maximum for $x>0$. State the balance that holds there.

**Solution.**

*Bounds.* The density starts at zero with slope 1. At a first return to $y=0$ the slope could not be positive, but the equation gives $y'=1$ there. Hence $y>0$ for $x>0$, and $z$ grows. At $y=1/\sqrt2$ the equation gives $y'=-yz<0$, so $y$ cannot cross this value from below. Thus $0<y<1/\sqrt2$, and the solution continues to all $x$.

*Existence.* Suppose $y'$ never vanished. It would stay positive, and $y\ge y(1)$ for $x\ge1$. Then $z\ge y(1)^2(x-1)$ would grow without bound, and $yz$ would exceed 1. This makes $y'$ negative, a contradiction.

*Uniqueness.* Differentiate the first equation:

$$y''=-(4y+z)y'-yz' .$$

Where $y'=0$ this leaves $y''=-y^3<0$. Every stationary point is a maximum. Two maxima would need a minimum between them, so there is one.

*Balance.* At the peak

$$2y_p^2+y_pz_p=1,\qquad\text{or}\qquad 2\sigma Dn_p^2+\sigma Dn_pN_p=F .$$

Deposition is balanced by pair formation and capture together.

## Problem 5. After the peak

Find $y$ and $z$ for large $x$. Define a crossover coverage by the intersection of the early and late laws.

**Solution.** Beyond the peak $y$ falls and stays positive, so it has a limit $\ell\ge0$.

- If $\ell>0$, then $z'=y^2\geq\ell^2$ makes $z$ grow without bound, and $y'\le1-\ell z\to-\infty$. This contradicts $y>0$. Hence $y\to0$.
- If $z$ stayed bounded, then $y(2y+z)\to0$ and $y'\to1$. This contradicts the fall of $y$. Hence $z\to\infty$.

Now follow the product $w=yz$:

$$w'=y'z+yz'=z\,(1-2y^2-w)+y^3 .$$

Choose any small $\delta>0$. Once $y$ is small enough, $w>1+\delta$ implies $w'<-z\delta/2$, and $w<1-\delta$ implies $w'>z\delta/2$. Since $z$ grows without bound, $w$ enters the interval from $1-\delta$ to $1+\delta$ and stays there. Therefore $yz\to1$: in the late regime capture by islands balances deposition.

The island density follows from

$$\frac{d(z^3)}{dx}=3z^2y^2=3w^2\to3 ,$$

so

$$z\simeq(3x)^{1/3},\qquad y\simeq(3x)^{-1/3}.$$

In the original variables

$$N\simeq\left(\frac{3\theta}{\sigma R}\right)^{1/3},\qquad n\simeq(3\theta)^{-1/3}(\sigma R)^{-2/3}.$$

The early law is $y=x$. It meets the late law where $x=(3x)^{-1/3}$, that is $3x^4=1$:

$$x_c=3^{-1/4}=0.760,\qquad \theta_c=3^{-1/4}\left(\frac{F}{\sigma D}\right)^{1/2}.$$

The crossover coverage $\theta_c$ and the peak coverage $\theta_p$ are two markers of the same change of regime. They differ by the constant factor $x_p/x_c$ and share the exponent $1/2$.

## Problem 6. The two numbers of the peak

Compute $x_p$, $y_p$ and $z_p$ by Taylor steps.

**Solution.** About a point $x_0$ write

$$y(x_0+s)=\sum_k c_ks^k,\qquad z(x_0+s)=\sum_k d_ks^k,$$

with $c_0=y(x_0)$ and $d_0=z(x_0)$. Equating powers of $s$ in the two equations gives

$$(k+1)\,c_{k+1}=\delta_{k0}-\sum_{j=0}^{k}c_j\,(2c_{k-j}+d_{k-j}),$$

$$(k+1)\,d_{k+1}=\sum_{j=0}^{k}c_j\,c_{k-j}.$$

Here $\delta_{k0}$ is 1 for $k=0$ and 0 otherwise. Keep terms through $s^5$. At $x_0=0$ the recurrence returns $y=s-\frac23s^3+\frac7{15}s^5$, in agreement with Problem 2.

Twelve steps of length $1/10$ lead from $x=0$ to $x=6/5$. There $y'$ is still positive. In the polynomials about $x=6/5$, the root of $1-2y^2-yz=0$ gives the peak.

| $x$ | $y$ | $z$ |
|---|---|---|
| 2/5 | 0.362 | 0.0189 |
| 4/5 | 0.564 | 0.112 |
| 6/5 | 0.628 | 0.258 |
| $x_p=$ 1.36 | 0.631 | 0.321 |

As a check on the step length, six steps of $1/5$ give $y(6/5)=0.62768$, against 0.62768 from twelve steps of $1/10$.

The shares in the balance at the peak are

- pair formation: $2y_p^2=0.797$;
- capture by islands: $y_pz_p=0.203$.

In this model pair formation takes the larger share at the peak. The balance between capture and deposition alone belongs to the later regime of Problem 5.

The peak lies at a larger coverage than the intersection of the two laws, $x_p>x_c$, and below its height, $y_p<x_c$.

## Problem 7. Flux and temperature

Let $D=\nu\,e^{-E/k_BT}$ with a constant attempt frequency $\nu$ and hopping barrier $E$. Find how the peak moves with $F$ and $T$, and how a known peak density yields $D$.

**Solution.** Insert $D$ into the result of Problem 3:

$$n_p=y_p\left(\frac{F}{\sigma\nu}\right)^{1/2}e^{E/2k_BT},\qquad \theta_p=\frac{x_p}{y_p}\,n_p .$$

At constant $\sigma$, a plot of $\ln n_p$ against $1/k_BT$ has the slope $E/2$. The same slope holds for $\ln\theta_p$.

A fourfold flux doubles $n_p$ and $\theta_p$. The time to the peak shortens, because

$$t_p=\frac{\theta_p}{F}=\frac{x_p}{(\sigma DF)^{1/2}} .$$

A fourfold flux halves $t_p$.

Solving the peak density for the hopping rate gives

$$D=\frac{y_p^2\,F}{\sigma\,n_p^2}.$$

A relative error in $n_p$ enters $D$ twice, by the exponent $-2$. An error in $\sigma$ enters once.

## Problem 8. Fe on Fe(001)

An Fe electrode layer for a magnetic memory stack is deposited on Fe(001) at 300 K with $F=0.01$ s$^{-1}$. Find the crossover coverage, the peak and its time.

**Model.** The sites of the bcc (001) surface form a square lattice. Assume a hopping barrier $E=0.45$ eV and a capture number $\sigma=3$. For the attempt frequency assume $\nu=k_B\Theta_D/h$ with the Debye temperature $\Theta_D=470$ K of bcc Fe (compiled value, Wikipedia). The results below are those of this model.

**Solution.**

*Hopping.* The attempt frequency is

$$\nu=\frac{k_B\Theta_D}{h}=9.79 × 10¹²\ \text{s}^{-1}.$$

The hopping rate to one neighbour is

$$D=\nu e^{-E/k_BT}=2.70 × 10⁵\ \text{s}^{-1},$$

and $R=D/F=2.70 \times 10^{7}$.

*Scale.* $\varepsilon=(F/\sigma D)^{1/2}=1.11 \times 10^{-4}$.

*Crossover and peak.*

- Crossover coverage: $\theta_c=x_c\varepsilon=8.44 \times 10^{-5}$.
- Coverage at the peak: $\theta_p=x_p\varepsilon=1.51 \times 10^{-4}$.
- Peak adatom density: $n_p=y_p\varepsilon=7.02 \times 10^{-5}$ per site, or one adatom on 1.43 × 10⁴ sites.
- Island density at the peak: $N_p=z_p\varepsilon=3.57 \times 10^{-5}$ per site.
- Time to the peak: $t_p=\theta_p/F=15.1$ ms.

The fraction of occupied sites cannot exceed $\theta$. At the peak the beam thus strikes occupied sites with a probability of at most 0.0151 percent.

*Other fluxes at the same temperature.*

| $F$ in s$^{-1}$ | $\theta_p$ | $n_p$ per site | $t_p$ in ms |
|---|---|---|---|
| 0.001 | 4.78 × 10⁻⁵ | 2.22 × 10⁻⁵ | 47.8 |
| 0.01 | 1.51 × 10⁻⁴ | 7.02 × 10⁻⁵ | 15.1 |
| 0.1 | 4.78 × 10⁻⁴ | 2.22 × 10⁻⁴ | 4.78 |

Across the table the flux grows by a factor of 100, and the peak density by its square root, 10.

*Temperature.* Raising $T$ from 300 K to 350 K at fixed $F$ and $\sigma$ multiplies $n_p$ by

$$\exp\left[\frac{E}{2k_B}\left(\frac1{T_2}-\frac1T\right)\right]=0.288.$$

Faster hopping lets adatoms meet sooner, so fewer accumulate.

*Barrier.* Raising the assumed barrier by 0.05 eV at 300 K multiplies $n_p$ and $\theta_p$ by $e^{\Delta E/2k_BT}=2.63$. The exponent $1/2$ of the scaling law stays unchanged.

## Problem 9. How wide must the terrace be?

Let the same Fe surface consist of terraces of width $L$ sites between parallel steps that absorb every arriving adatom. Find a width below which the terrace-averaged density cannot reach the $n_p$ of Problem 8.

**Solution.** First leave out pair formation and islands. With $u$ the distance from one step, treat the density across the terrace as continuous. Its steady state obeys

$$D\frac{d^2n_s}{du^2}+F=0,\qquad n_s(0)=n_s(L)=0,$$

so

$$n_s(u)=\frac{F}{2D}\,u(L-u),\qquad \bar n_s=\frac1L\int_0^Ln_s\,du=\frac{FL^2}{12D}.$$

Starting from a bare terrace, the difference $n_s-n$ obeys the diffusion equation without a source. It is non-negative at the start and zero at the steps, so by the maximum principle it stays non-negative. The density remains below $n_s$. Pair formation and capture by islands remove further adatoms and keep the bound valid. Hence

$$\bar n\le\frac{FL^2}{12D}.$$

Reaching $n_p$ requires

$$L\ge L_{\min}=\left(\frac{12Dn_p}{F}\right)^{1/2}=(12y_p)^{1/2}\left(\frac{D}{\sigma F}\right)^{1/4}.$$

For the Fe model at 300 K and $F=0.01$ s$^{-1}$ this is $L_{\min}=151$ sites. On narrower terraces the steps hold the average density below the peak density $n_p$ of the step-free surface. The condition is necessary; the premise of absent steps in Problems 1 to 8 asks for $L\gg L_{\min}$.

**Result for the step-free surface.** With irreversible nucleation and constant $\sigma$, the adatom density rises as $\theta$, passes one maximum where pair formation and capture together balance deposition, and then falls as $\theta^{-1/3}$:

$$\theta_p=1.36\left(\frac{F}{\sigma D}\right)^{1/2},\qquad n_p=0.631\left(\frac{F}{\sigma D}\right)^{1/2}.$$